# From a Weak-Localisation Dephasing Field to a Phase-Coherence Length: test program

```python
"""
Result under test: a weak-localisation dephasing field B_phi corresponds to
    L_phi = sqrt(hbar / (4 e B_phi)),   L_phi^2 = D tau_phi,
when the magnetoconductance is fitted by A * F(B/B_phi), with
    F(z) = ln z + digamma(1/2 + 1/z).
D: diffusion constant (geometric mean of the principal values if anisotropic),
tau_phi: phase-coherence time, e: elementary charge, B: perpendicular field.
SI units are used internally; printed values carry their own units.
Material parameters are rough typical values for few-layer black phosphorus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, curve_fit
from scipy.special import digamma

hbar, h, e = const.hbar, const.h, const.e
kB, m0 = const.k, const.m_e
muB = const.physical_constants["Bohr magneton"][0]
nm, mT = 1e-9, 1e-3


def coherence_length(field):
    return np.sqrt(hbar / (4 * e * field))


def wl_shape(z):
    return np.log(z) + digamma(0.5 + 1 / z)


def x_over_sinh(x):
    return 2 * x * np.exp(-x) / (-np.expm1(-2 * x))


def loop_integral(field, length):
    """Sum over loop durations t, using s = D t and log(s) as variable."""
    def integrand(log_s):
        s = np.exp(log_s)
        x = 2 * e * field * s / hbar
        return np.exp(-s / length**2) * (1 - x_over_sinh(x))
    low, high = np.log(1e-9 * length**2), np.log(40 * length**2)
    return quad(integrand, low, high, epsabs=1e-11, epsrel=1e-9, limit=300)[0]


fit_fields = np.linspace(2, 100, 30) * mT


def fit_dephasing_field(curve):
    """Fit amplitude and dephasing field; the field is kept positive."""
    def model(field, amplitude, log_mT):
        return amplitude * wl_shape(field / (np.exp(log_mT) * mT))
    best, _ = curve_fit(model, fit_fields, curve, p0=(1.0, np.log(8.0)))
    return best[0], np.exp(best[1]) * mT


# Worked example: inputs and main conversion
B_phi, B_error = 10 * mT, 1 * mT
L_phi = coherence_length(B_phi)
density, mobility, temperature = 6e16, 0.05, 2.0
mass_arm, mass_zig = 0.15, 1.0
width, g_factor, B_triplet = 2e-6, 2.0, 1 * mT
mass_dos = np.sqrt(mass_arm * mass_zig) * m0
aniso = np.sqrt(mass_zig / mass_arm)       # D_armchair / D_mean
L_arm, L_zig = L_phi * np.sqrt(aniso), L_phi / np.sqrt(aniso)

# Test: interference of random closed loops lasting tau_phi.
# Each direction of travel carries the phase of a single charge e.
rng = np.random.default_rng(7)
n_loops, n_steps = 10000, 400


def closed_coordinate(length):
    steps = rng.normal(0, length * np.sqrt(2 / n_steps), (n_loops, n_steps))
    steps -= steps.mean(axis=1, keepdims=True)
    return np.hstack([np.zeros((n_loops, 1)), np.cumsum(steps, axis=1)])


def line_integral(x, y):
    """Integral of A.dl / B along each path, for A = B (0, x)."""
    return np.sum(0.5 * (x[:, 1:] + x[:, :-1]) * np.diff(y, axis=1), axis=1)


path_x, path_y = closed_coordinate(L_arm), closed_coordinate(L_zig)
forward = line_integral(path_x, path_y)
backward = line_integral(path_x[:, ::-1], path_y[:, ::-1])
loop_rows = []
for multiple in (2, 4):
    B = multiple * B_phi
    sampled = np.mean(np.cos(e * B * (forward - backward) / hbar))
    predicted = x_over_sinh(2 * e * B * L_phi**2 / hbar)
    # statistical error is about 0.002 at 20 mT and 0.005 at 40 mT
    assert abs(sampled - predicted) < 0.025
    loop_rows.append((B, sampled, predicted))

# Test: levels and return density of the charge-2e diffusion operator,
# on an anisotropic periodic lattice holding an integer number of h/2e.
N, n_flux, spacing = 32, 6, 5 * nm
B_lat = n_flux * h / (2 * e * (N * spacing)**2)
plaquette = 2 * e * B_lat * spacing**2 / hbar
operator = np.zeros((N * N, N * N), complex)
for ix in range(N):
    for iy in range(N):
        site = ix * N + iy
        right = ((ix + 1) % N) * N + iy
        up = ix * N + (iy + 1) % N
        operator[site, site] += 2 * aniso + 2 / aniso
        seam = -plaquette * N * iy if ix == N - 1 else 0.0
        for other, weight, phase in ((right, aniso, seam),
                                     (up, 1 / aniso, plaquette * ix)):
            operator[other, site] -= weight * np.exp(1j * phase)
            operator[site, other] -= weight * np.exp(-1j * phase)
levels = np.linalg.eigvalsh(operator) / spacing**2      # in units of D_mean
level_step = 4 * e * B_lat / hbar
level_ratios = []
for n in range(3):
    group = levels[n * n_flux:(n + 1) * n_flux]
    level_ratios.append(group.mean() / level_step)
    # finite lattice spacing lowers the levels by up to two per cent
    assert abs(group.mean() / ((n + 0.5) * level_step) - 1) < 0.03
    assert levels[(n + 1) * n_flux] - group[-1] > 0.8 * level_step
for x in (0.8, 1.5):
    s = x * hbar / (2 * e * B_lat)                      # s = D t
    computed = np.sum(np.exp(-levels * s)) / (N * spacing)**2
    expected = x_over_sinh(x) / (4 * np.pi * s)
    assert abs(computed / expected - 1) < 0.03          # lattice spacing

# Test: digamma law and its two limits against the sum over durations
for z in (0.1, 0.5, 1, 3, 10, 100):
    assert abs(loop_integral(z * B_phi, L_phi) - wl_shape(z)) < 1e-7
weak = loop_integral(0.1 * B_phi, L_phi)
assert abs(weak / (0.1**2 / 24) - 1) < 0.005
strong = loop_integral(1000 * B_phi, L_phi)
assert abs(strong - np.log(1000) - digamma(0.5)) < 0.01

# Test: the complete route from a chosen length to a fitted field and back
recovered = []
for length in (80 * nm, 130 * nm, 200 * nm):
    curve = np.array([loop_integral(B, length) for B in fit_fields])
    amplitude, fitted = fit_dephasing_field(curve)
    assert abs(coherence_length(fitted) / length - 1) < 1e-4
    assert abs(amplitude - 1) < 1e-4
    recovered.append((length, fitted, coherence_length(fitted)))

# Transport scales of the example
k_fermi = np.sqrt(2 * np.pi * density)
free_path = hbar * k_fermi * mobility / e
conductivity = density * e * mobility
diffusion = hbar * k_fermi * free_path / (2 * mass_dos)
tau_phi = L_phi**2 / diffusion
tau_elastic = mobility * mass_dos / e
B_elastic = hbar / (4 * e * diffusion * tau_elastic)
E_fermi = np.pi * hbar**2 * density / mass_dos
# Einstein relation, with spin-degenerate density of states
assert abs(e**2 * mass_dos / (np.pi * hbar**2) * diffusion
           / conductivity - 1) < 1e-10
unit_wl = e**2 / (2 * np.pi**2 * hbar)
wl_fraction = unit_wl * np.log(tau_phi / tau_elastic) / conductivity
B_top = fit_fields[-1]
signal_top = unit_wl * wl_shape(B_top / B_phi)
classical_top = conductivity * (mobility * B_top)**2 / (
    1 + (mobility * B_top)**2)


# True dephasing field for which the simple fit would return B_phi.
# The cutoff model removes short loops but treats the rest as exactly diffusive,
# so it understates the effect of a finite free path: a kinetic calculation
# with isotropic scatterers gives about 10.8 mT and 123 nm.
def finite_path_curve(true_field):
    return (wl_shape(fit_fields / true_field)
            - wl_shape(fit_fields / B_elastic))


def spin_orbit_curve(true_field):
    return (1.5 * wl_shape(fit_fields / (true_field + B_triplet))
            - 0.5 * wl_shape(fit_fields / true_field))


def true_field_for(curve_function):
    return brentq(lambda b: fit_dephasing_field(curve_function(b))[1] - B_phi,
                  4 * mT, 15 * mT, xtol=1e-9)


B_true_path = true_field_for(finite_path_curve)
B_true_so = true_field_for(spin_orbit_curve)

print(f"Fitted dephasing field: {B_phi/mT:.1f} mT")
print(f"hbar/e: {hbar/e:.5e} T m^2")
print(f"L_phi squared: {L_phi**2:.4e} m^2")
print(f"L_phi: {L_phi/nm:.2f} nm = {L_phi/const.value('Bohr radius'):.0f} bohr")
print(f"L_phi at 1 T, prefactor of B^(-1/2): {coherence_length(1)/nm:.3f} nm")
print(f"Magnetic length at B_phi: {np.sqrt(hbar/(e*B_phi))/nm:.2f} nm")
print(f"B_phi L_phi^2 in units of h/2e: {B_phi*L_phi**2*2*e/h:.5f}")
for B in (B_phi - B_error, B_phi + B_error):
    print(f"L_phi if field is {B/mT:.0f} mT: {coherence_length(B)/nm:.1f} nm")
for divisor in (1, 2):
    wrong = np.sqrt(hbar / (divisor * e * B_phi))
    print(f"Mistaken hbar/({divisor}e L^2) convention: {wrong/nm:.1f} nm")
for B, sampled, predicted in loop_rows:
    print(f"Loop interference at {B/mT:.0f} mT, sampled / formula: "
          f"{sampled:.3f} / {predicted:.3f}")
print("Lattice levels / (4eBD/hbar), n=0,1,2: "
      + ", ".join(f"{r:.3f}" for r in level_ratios))
for length, fitted, back in recovered:
    print(f"Chosen L {length/nm:.0f} nm: fitted field {fitted/mT:.3f} mT, "
          f"L back {back/nm:.2f} nm")
print(f"Hole density: {density/1e4:.1e} cm^-2")
print(f"Mean mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Masses armchair, zigzag: {mass_arm:.2f}, {mass_zig:.2f} m_e")
print(f"Density-of-states mass: {mass_dos/m0:.3f} m_e")
print(f"Temperature: {temperature:.1f} K")
print(f"Mean free path: {free_path/nm:.1f} nm")
print(f"k_F times mean free path: {k_fermi*free_path:.1f}")
print(f"Sheet conductivity (mean): {conductivity*1e6:.0f} uS")
print(f"Diffusion constant (mean): {diffusion*1e4:.1f} cm2/s")
print(f"Elastic time: {tau_elastic*1e12:.3f} ps")
print(f"Phase-coherence time: {tau_phi*1e12:.2f} ps")
print(f"L_phi armchair: {L_arm/nm:.0f} nm")
print(f"L_phi zigzag: {L_zig/nm:.0f} nm")
print(f"Amplitude factor armchair, zigzag: {aniso:.2f}, {1/aniso:.2f}")
print(f"Fermi energy: {E_fermi/e*1e3:.1f} meV")
print(f"Fermi energy / kT: {E_fermi/(kB*temperature):.0f}")
print(f"Weak-localisation unit e^2/(2 pi^2 hbar): {unit_wl*1e6:.2f} uS")
print(f"Zero-field correction / conductivity, leading logarithm: {100*wl_fraction:.1f} %")
print(f"Largest fitted field: {B_top/mT:.0f} mT")
print(f"Localisation signal there, diffusive formula: {signal_top*1e6:.2f} uS")
print(f"Classical decrease there: {classical_top*1e6:.4f} uS")
print(f"Zeeman energy / kT there: {g_factor*muB*B_top/(kB*temperature):.3f}")
print(f"Elastic field: {B_elastic/mT:.0f} mT")
print(f"Diffusive cutoff model, true field: {B_true_path/mT:.3f} mT")
print(f"Diffusive cutoff model, true L_phi: {coherence_length(B_true_path)/nm:.2f} nm")
print(f"Trial spin-orbit triplet damping: {B_triplet/mT:.1f} mT")
print(f"With spin-orbit, true field: {B_true_so/mT:.2f} mT")
print(f"With spin-orbit, true L_phi: {coherence_length(B_true_so)/nm:.1f} nm")
print(f"Channel width: {width*1e6:.1f} um")
print(f"Channel width / armchair L_phi: {width/L_arm:.1f}")
print("OK")
```

Running it gives:

```
Fitted dephasing field: 10.0 mT
hbar/e: 6.58212e-16 T m^2
L_phi squared: 1.6455e-14 m^2
L_phi: 128.28 nm = 2424 bohr
L_phi at 1 T, prefactor of B^(-1/2): 12.828 nm
Magnetic length at B_phi: 256.56 nm
B_phi L_phi^2 in units of h/2e: 0.07958
L_phi if field is 9 mT: 135.2 nm
L_phi if field is 11 mT: 122.3 nm
Mistaken hbar/(1e L^2) convention: 256.6 nm
Mistaken hbar/(2e L^2) convention: 181.4 nm
Loop interference at 20 mT, sampled / formula: 0.850 / 0.851
Loop interference at 40 mT, sampled / formula: 0.554 / 0.551
Lattice levels / (4eBD/hbar), n=0,1,2: 0.497, 1.483, 2.455
Chosen L 80 nm: fitted field 25.711 mT, L back 80.00 nm
Chosen L 130 nm: fitted field 9.737 mT, L back 130.00 nm
Chosen L 200 nm: fitted field 4.114 mT, L back 200.00 nm
Hole density: 6.0e+12 cm^-2
Mean mobility: 500 cm2/Vs
Masses armchair, zigzag: 0.15, 1.00 m_e
Density-of-states mass: 0.387 m_e
Temperature: 2.0 K
Mean free path: 20.2 nm
k_F times mean free path: 12.4
Sheet conductivity (mean): 481 uS
Diffusion constant (mean): 18.5 cm2/s
Elastic time: 0.110 ps
Phase-coherence time: 8.87 ps
L_phi armchair: 206 nm
L_phi zigzag: 80 nm
Amplitude factor armchair, zigzag: 2.58, 0.39
Fermi energy: 37.1 meV
Fermi energy / kT: 215
Weak-localisation unit e^2/(2 pi^2 hbar): 12.33 uS
Zero-field correction / conductivity, leading logarithm: 11.3 %
Largest fitted field: 100 mT
Localisation signal there, diffusive formula: 9.40 uS
Classical decrease there: 0.0120 uS
Zeeman energy / kT there: 0.067
Elastic field: 806 mT
Diffusive cutoff model, true field: 10.012 mT
Diffusive cutoff model, true L_phi: 128.20 nm
Trial spin-orbit triplet damping: 1.0 mT
With spin-orbit, true field: 8.36 mT
With spin-orbit, true L_phi: 140.3 nm
Channel width: 2.0 um
Channel width / armchair L_phi: 9.7
OK
```
